Zeros of the Polarisation Step in Tilted InGaN/GaN Wells

PART I. ROTATED TENSORS AND THE STRAIN OF A TILTED LAYER

1. What depends on the result

To compute the emission energy of an InGaN quantum well on a tilted GaN plane, one must first choose the potential in which electron and hole move. It may be flat across the well, or sloped towards one interface or the other. The choice hangs on the polarisation step at the interfaces, and that step changes sign with the tilt of the plane. Near a change of sign whose place depends on the material constants, a small change in one of them can reverse the slope. One therefore needs to know where the zeros lie, which are fixed by symmetry, and which depend on the constants.

Let θ be the angle between the growth normal n and the crystal direction [0001]. The step is the polarisation of the layer minus that of GaN, taken along n. It will be shown to have the form

ΔP_n = cos θ F(sin²θ).

The zero at 90° is fixed by symmetry. A second zero lies between 0 and 90° if F has opposite signs at the two ends. For the constants of the example in Part II it lies at about 42°. Its place is set by the material constants, with the shear constant e15 in a leading role.

2. Axes, constants and regime

The layer is coherent with thick, unstrained GaN. Elasticity and piezoelectricity are linear, the strain in the layer is uniform, and there are no free carriers. The algebra is in atomic units.

The crystal axis z points along [0001]. Write s = sin θ and c = cos θ; a lattice constant along z always carries a subscript, as in c_L. The axes attached to the growth plane are

x' = (c, 0, −s), y' = (0, 1, 0), n = (s, 0, c).

Putting n in the xz plane loses nothing. The part of the elastic energy density of a wurtzite crystal that contains in-plane strains alone is

½C11(ε_xx² + ε_yy²) + C12 ε_xx ε_yy + (C11 − C12) ε_xy²
= ¼(C11 + C12)(ε_xx + ε_yy)² + ¼(C11 − C12)[(ε_xx − ε_yy)² + 4ε_xy²].

Both squares on the right keep their value under any rotation about z. So do the remaining combinations, ε_zz and ε_xz² + ε_yz². The piezoelectric law is

P_x = 2e15 ε_xz, P_y = 2e15 ε_yz, P_z = e31(ε_xx + ε_yy) + e33 ε_zz.

Here (P_x, P_y) and (ε_xz, ε_yz) turn together as vectors. In linear response the azimuth of the tilt therefore has no effect.

3. What coherence fixes

Let S denote the GaN substrate and L the unstrained layer material. The misfit strains

ε1 = a_S/a_L − 1, ε3 = c_S/c_L − 1

are negative for InGaN on GaN, because the layer lattice is the larger. The matrix

M = diag(1 + ε1, 1 + ε1, 1 + ε3)

carries the natural lattice of the layer onto the GaN lattice. After this step the layer fits GaN in every direction, which is more than coherence asks. Coherence requires a fit only within the interface plane. The layer may still deform further, provided that each vector perpendicular to n stays as it is. Such a deformation is 1 + g nᵀ, with a free vector g: it adds g(n·v) to a vector v, and this vanishes if v lies in the plane. The total deformation is

J = (1 + g nᵀ) M. (1)

To first order, its symmetric part gives the strain

ε_ij = ε0_ij + ½(g_i n_j + n_i g_j), ε0 = diag(ε1, ε1, ε3). (2)

The vector g follows from the condition that no force acts on the free top surface: Σ_j σ_ij n_j = 0. Since the stress is uniform, the condition holds throughout the layer.

The y component is settled at once. From (2), 2ε_xy = s g_y and 2ε_yz = c g_y, so the y component of the traction is

σ_xy s + σ_yz c = [½(C11 − C12)s² + C44 c²] g_y = 0.

The bracket is positive in a stable crystal, and hence g_y = 0. Two unknowns remain.

4. Rotating the elastic tensor

The rotation law is

C'_ijkl = Σ R_ia R_jb R_kc R_ld C_abcd,

where the rows of R are x', y' and n. Each pair of rows forms a symmetric dyad, and a rotated component is the original tensor contracted with two dyads. It suffices to list each dyad by its entries (xx, yy, zz, 2xz):

x'x': (c², 0, s², −2sc)
y'y': (0, 1, 0, 0)
nn: (s², 0, c², 2sc)
½(x'n + nx'): (sc, 0, −sc, w), with w = c² − s².

For two lists p and q the contraction is

p:C:q = C11(p_xx q_xx + p_yy q_yy) + C12(p_xx q_yy + p_yy q_xx)
 + C13[(p_xx + p_yy)q_zz + p_zz(q_xx + q_yy)]
 + C33 p_zz q_zz + C44(2p_xz)(2q_xz). (3)

The factor in the last term is right because the sum over tensor indices contains four equal terms, 4C44 p_xz q_xz.

In Voigt notation 1, 2 and 3 stand for x'x', y'y' and nn, and 5 stands for the shear γ' = 2ε'_x'n. This shear multiplies the fourth dyad, which is why that dyad carries the factor ½. Inserting the lists in (3) gives, for two normal dyads,

C'33 = C11 s⁴ + C33 c⁴ + 2C13 s²c² + 4C44 s²c²
  = C11 s⁴ + C33 c⁴ + 2(C13 + 2C44)s²c².

For one normal and one shear dyad,

C'35 = C11 s³c + C13(−s³c + sc³) − C33 sc³ + 2C44 sc w
  = sc[C11 s² − C33 c² + (C13 + 2C44)w].

The other components needed follow in the same way:

C'55 = (C11 + C33 − 2C13)s²c² + C44 w²
C'13 = (C11 + C33 − 4C44)s²c² + C13(s⁴ + c⁴)
C'15 = sc[C11 c² − C33 s² − (C13 + 2C44)w]
C'23 = C12 s² + C13 c²
C'25 = sc(C12 − C13).

At θ = 0 these reduce to C'33 = C33, C'55 = C44 and C'13 = C'23 = C13, and the mixed components C'15, C'25 and C'35 vanish. At an intermediate tilt the mixed components are in general different from zero. A layer strained in its plane then shears as well as changing its thickness.

5. Rotating the piezoelectric tensor

The polarisation along n for any strain in the xz geometry is

n·P = c[e31(ε_xx + ε_yy) + e33 ε_zz] + s e15(2ε_xz). (4)

Replacing the strain by each dyad gives the rotated constants:

e'31 = c(e31 c² + e33 s² − 2e15 s²)
e'32 = c e31
e'33 = c(e31 s² + e33 c² + 2e15 s²)
e'35 = s[(e31 − e33)c² + e15 w].

In e'31, for instance, the entry 2xz = −2sc of x'x' is multiplied by s e15 and gives −2e15 s²c. In e'35 the first two terms come from c(e31 sc − e33 sc).

6. The strain in the growth frame

The added term in (2) has no component within the interface, because x'·n = y'·n = 0. The in-plane strains are thus those of the misfit:

ε'1 = ε1 c² + ε3 s², ε'2 = ε1.

The conditions of zero normal and zero shear traction are

C'33 ε'3 + C'35 γ' = −T3, T3 = C'13 ε'1 + C'23 ε'2
C'35 ε'3 + C'55 γ' = −T5, T5 = C'15 ε'1 + C'25 ε'2.

Cramer's rule yields

ε'3 = −(C'55 T3 − C'35 T5)/D
γ' = −(C'33 T5 − C'35 T3)/D
D = C'33 C'55 − C'35². (5)

The piezoelectric part of the polarisation along n is then

P_pz = e'31 ε'1 + e'32 ε'2 + e'33 ε'3 + e'35 γ'. (6)

This solves the strain problem for any tilt. It hides, however, how the result depends on θ, since every factor is itself a polynomial in s and c. The crystal frame shows the dependence openly.

7. The same strain in the crystal frame

With g_y = 0, equation (2) reads

ε_xx = ε1 + s g_x, ε_yy = ε1, ε_zz = ε3 + c g_z, 2ε_xz = c g_x + s g_z. (7)

Define the two stresses that would act if the layer had the full GaN lattice:

S1 = (C11 + C12)ε1 + C13 ε3
S3 = 2C13 ε1 + C33 ε3. (8)

Hooke's law then gives

σ_xx = S1 + C11 s g_x + C13 c g_z
σ_zz = S3 + C13 s g_x + C33 c g_z
σ_xz = C44(c g_x + s g_z).

The two traction conditions are

s σ_xx + c σ_xz = 0, s σ_xz + c σ_zz = 0. (9)

Set t = s², so that c² = 1 − t, and introduce

K = C13 + C44
A = C11 t + C44(1 − t)
B = C44 t + C33(1 − t).

Collecting terms in (9) leads to

A g_x + K sc g_z = −s S1
K sc g_x + B g_z = −c S3.

The determinant is

D = AB − K² t(1 − t). (10)

It equals the D of (5), because both are determinants of one symmetric matrix, Σ n_j C_ijkl n_l, written in two orthogonal frames. Cramer's rule gives

g_x = (−s S1 B + K s c² S3)/D
g_z = (−c S3 A + K s² c S1)/D.

A factor s comes out of the first and a factor c out of the second:

g_x = s G1, G1 = −[S1 B − K(1 − t)S3]/D
g_z = c G3, G3 = −[S3 A − K t S1]/D. (11)

G1 and G3 depend on t alone.

The denominator has no zero. For any nonzero g in the xz plane, the quadratic form of the matrix is twice the elastic energy density of the strain ½(g nᵀ + n gᵀ). That strain is not zero, so in a stable crystal the form is positive. A positive symmetric matrix has a positive determinant; hence D > 0 at every tilt.

The second condition in (9) also gives a relation used below:

σ_xz = −(c/s)σ_zz for s ≠ 0. (12)

It says that stress along the crystal axis must be accompanied by shear on the basal plane when the free surface cuts that axis obliquely. The compressed layer therefore shears, and this is how e15 enters the problem.


PART II. THE POLARISATION STEP AND ITS ZEROS

8. Symbols and results carried over

The growth normal is n = (s, 0, c), with s = sin θ, c = cos θ and t = s²; z is [0001]. L and S label the layer and the GaN substrate. The misfits are ε1 = a_S/a_L − 1 and ε3 = c_S/c_L − 1. The lattice of the layer is deformed by J = (1 + g nᵀ)M, where M = diag(1 + ε1, 1 + ε1, 1 + ε3). The free surface fixes g_x = sG1 and g_z = cG3, with

G1 = −[S1 B − K(1 − t)S3]/D, G3 = −[S3 A − K t S1]/D
A = C11 t + C44(1 − t), B = C44 t + C33(1 − t)
K = C13 + C44, D = AB − K²t(1 − t) > 0
S1 = (C11 + C12)ε1 + C13 ε3, S3 = 2C13 ε1 + C33 ε3.

The strains are ε_xx = ε1 + tG1, ε_yy = ε1, ε_zz = ε3 + (1 − t)G3 and 2ε_xz = sc(G1 + G3). The shear stress obeys σ_xz = −(c/s)σ_zz.

9. The spontaneous part

Unstrained layer material has a polarisation P_L along z, and GaN has P_S; both are negative here. When the lattice deforms, the dipole of a cell changes even if all charges keep their fractional positions. The dipole vector is carried along by J and the cell volume grows by det J, so P becomes JP/det J. The proper piezoelectric constants describe the further change, due to charges that move relative to the lattice. To first order this further change is the piezoelectric law used in Part I.

For the component along n, use

nᵀJ = (1 + n·g)nᵀM, det J = (1 + n·g)det M.

The factor 1 + n·g cancels, and

nᵀJ z P_L/det J = c(1 + ε3)P_L/[(1 + ε1)²(1 + ε3)] = c P_L(a_L/a_S)².

The relaxation g has dropped out. The spontaneous part of the step is c ΔP0, with

ΔP0 = P_L(a_L/a_S)² − P_S. (13)

The area factor matters because ΔP0 is a small difference of larger numbers. It also removes an ambiguity. Spontaneous polarisations are quoted relative to a reference crystal, and another choice of reference may add the same number of electron charges per basal cell to both materials. This adds a constant divided by a_L² to P_L and the same constant divided by a_S² to P_S. In (13) the two additions cancel.

10. The complete step

Put the strains into n·P = c[e31(ε_xx + ε_yy) + e33 ε_zz] + s e15(2ε_xz). The last term is s·sc(G1 + G3)e15 = c t(G1 + G3)e15, so it too contains a factor c. Adding the spontaneous part gives

ΔP_n = c F(t)
F = ΔP0 + e31(2ε1 + tG1) + e33[ε3 + (1 − t)G3] + e15 t(G1 + G3). (14)

At 90° the factor c vanishes while F stays finite, so the step is zero for any values of the constants. The reason is a mirror. With n along x, the reflection x → −x leaves the misfit, the interface plane and the linear material tensors unchanged, but it reverses P_x. Hence P_x = 0. Since F depends on s² and c is odd about 90°, the step changes sign there whenever F(1) ≠ 0.

All other zeros are zeros of F. D is quadratic in t, while DG1 and DG3 are linear. Each is multiplied in (14) by t or 1 − t, so

N(t) = D F = N0 + N1 t + N2 t² (15)

is at most quadratic. To find the coefficients, write α = C11 − C44 and β = C33 − C44. Then A = C44 + αt, B = C33 − βt, and

D = C33C44 + (αC33 − βC44 − K²)t + (K² − αβ)t²
DG1 = −U + Vt, U = S1C33 − KS3, V = S1β − KS3
DG3 = −S3C44 − Wt, W = S3α − KS1.

With Q = ΔP0 + 2e31ε1 + e33ε3, sorting by powers of t gives

N0 = Q C33C44 − e33 S3C44
N1 = Q(αC33 − βC44 − K²) − e31U + e33(S3C44 − W) − e15(U + S3C44)
N2 = Q(K² − αβ) + e31V + e33W + e15(V − W).

The tilt of a further zero follows from a quadratic equation.

11. When a second zero exists

At t = 0, G3 = −S3/C33. Since S3/C33 = ε3 + 2C13ε1/C33, the misfit ε3 cancels:

F(0) = ΔP0 + 2ε1(e31 − e33C13/C33). (16)

At t = 1, B = C44 and D = C11C44, so

G1 = −S1/C11
G3 = −S3/C44 + (C13 + C44)S1/(C11C44)
G1 + G3 = −(S3 − C13S1/C11)/C44.

Therefore

F(1) = ΔP0 + e31(2ε1 − S1/C11) + e33ε3 − (e15/C44)(S3 − C13S1/C11). (17)

The last bracket is the stress σ_zz in a layer grown at 90°.

Because D > 0, N and F have the same sign. If F(0) and F(1) have opposite signs, N changes sign between t = 0 and t = 1. A polynomial of degree two or less then has exactly one root there. If the signs agree, there are two roots, counted with multiplicity, or none.

For a compressed layer with e31 < 0 < e33, the piezoelectric part of F(0) is positive. The e15 contribution at any tilt above zero follows from the traction condition:

s e15(2ε_xz) = s e15 σ_xz/C44 = −c e15 σ_zz/C44.

If the layer is under compression along z, a negative e15 makes this contribution negative. It opposes the positive step of the untilted plane and moves the zero to smaller tilt. A positive e15 acts the other way and can remove the zero.

12. From the step to the field

Between field-free barriers, continuity of E_n + 4πP_n gives

κE_n = −4πΔP_n, (18)

where κ is the relative permittivity of the well. The lower interface carries the bound sheet charge −ΔP_n and the upper one +ΔP_n.

A field also strains a piezoelectric layer. Let Γ be the matrix Σ n_jC_ijkl n_l and q_j = Σ n_i e_ijk n_k. The field changes the traction condition so that g shifts by Γ⁻¹qE_n, which adds q·Γ⁻¹q E_n to the polarisation. Hence

(κ/4π + q·Γ⁻¹q)E_n = −ΔP_n.

The bracket is positive. This coupling weakens the field and leaves its zeros in place.

13. Example: a 3 nm In0.2Ga0.8N well

The material constants are rough typical values, mixed linearly except for a bowing of the spontaneous polarisation. The layer has C11, C12, C13, C33 and C44 equal to 356.6, 139.0, 103.2, 363.2 and 93.6 GPa. Its e31, e33 and e15 are −38.6, 69.8 and −32.0 μC/cm². The misfits are ε1 = −2.184 % and ε3 = −1.959 %.

With a_L = 3.2602 Å, a_S = 3.189 Å, P_L = −2.92 μC/cm² and P_S = −3.40 μC/cm²,

ΔP0 = −2.92 × 1.045 + 3.40 = 0.35 μC/cm².

Equation (16) gives, in μC/cm²,

F(0) = 0.348 + 2(−0.02184)(−38.6 − 69.8 × 103.2/363.2) = 2.90.

For (17), equation (8) gives S1 = −12.85 GPa and S3 = −11.62 GPa. The stress along z at 90° is −11.62 + 0.2894 × 12.85 = −7.90 GPa. The four terms of F(1) are 0.35, 0.30, −1.37 and −2.70, with sum −3.43 within rounding. The signs differ, so there is one zero between 0 and 90°. Dividing N by the positive constant D(0) gives

2.900 − 6.492t + 0.227t² = 0.

The root in the interval is t = 0.454, and θ = arcsin √0.454 = 42.4°.

The balance at this tilt can be followed term by term. There G1 = 0.0442 and G3 = 0.0319, so

ε_xx = −0.02184 + 0.454 × 0.0442 = −0.0018
ε_zz = −0.01959 + 0.546 × 0.0319 = −0.0022
2ε_xz = 0.498 × 0.0761 = 0.0379.

The normal strains along x and z have nearly relaxed, while the shear is large. The contributions along n are 0.257 (spontaneous), 0.673 (e31), −0.113 (e33) and −0.817 μC/cm² (e15), which add to zero. The zero is thus mainly a balance between e31 and e15.

The closed form was tested against numerical rotation of the full tensors at tilts of 0, 10, 35, 45, 60 and 80°; the steps agreed to 10⁻¹¹ μC/cm².

On the (0001) plane the step is 2.90 μC/cm², or 1.81 × 10¹³ elementary charges per cm². With κ = 10 the field is −3.3 MV/cm, directed against the growth normal. Keeping the deformation J beyond first order, with the same linear constants, changes this to about −3.4 MV/cm and moves the zero by less than 0.1°. On (10-12), at 43.2°, it is 0.06 MV/cm; on (11-22), at 58.4°, it is 0.85 MV/cm. Past the second zero the field is reversed. It is 0.93 MV/cm on (10-11), at 62.0°, peaks at about 0.97 MV/cm near 66°, and is zero again at 90°.

14. How firmly the second zero is placed

With the other constants held fixed, a layer e15 of −40, −30, −20, −10 and 0 μC/cm² puts the zero at 39.6, 43.2, 47.9, 54.5 and 64.8°. A zero at 45° requires −25.8 μC/cm². F(1) changes sign at +8.6 μC/cm², and at +20 μC/cm² there is no interior zero.

Composition matters less: the zero lies at 43.4° for an indium fraction of 0.1 and at 41.3° for 0.3. For small fractions the misfits and ΔP0 are both proportional to the fraction, which cancels from F = 0. The zero then tends to a fixed tilt, and higher-order terms supply the drift.

The spontaneous part is small but not harmless. Without its bowing the zero moves to 34.9°. Changing each of the three piezoelectric constants by −20, 0 or +20 %, in all combinations, gives values from 38.0 to 47.8°. Taken singly, a 20 % change moves the zero by about 2.5° for e15, 2° for e31 and 0.4° for e33. The elastic constants matter too: 1.6° for C12, 1° for C13 and less for the others. Published sets of constants can differ by more than 20 %. With layer values e31 = −56, e33 = 106 and ΔP0 = −0.05 μC/cm², and e15 unchanged, the zero stays near 42° while the (0001) field grows to 4.2 MV/cm. Piezoelectricity quadratic in strain would add roughly 0.43 μC/cm² on (0001). If the same amount acted along z at every tilt, which is a guess, the zero would rise to 47.2°.

15. The model beside a real device

An indium fraction near 0.2 and a width near 3 nm are in the range of blue-emitting wells, and (11-22) and (20-21) are planes on which such wells are grown. The constants are rough, and e15 is among the less certain. Real emitters break the assumption of no carriers. With 10¹² electrons and as many holes per cm² held at opposite sides of the well, the field between them would be about 0.18 MV/cm. Near the second zero, however, the two clouds largely overlap and their fields nearly cancel. In a symmetric well with equal numbers of both, the carriers weaken the remaining field but do not move its zero. An error in the tilt matters more directly: at the second zero the field changes by 0.074 MV/cm per degree. A junction adds its own field, which is not part of ΔP_n.

Other effects are smaller or concern the size of the field. Differential thermal expansion over 100 K changes the misfit by about 0.2 % of its value. Electromechanical coupling lowers the (0001) field by 1.5 %. The rough permittivities along and across z differ by about 10 %, which rescales the field without moving its zeros. The (0001) field is close to a rough bulk breakdown value of 3.3 MV/cm, but the drop across the well, 0.98 eV, stays well below the rough gap of 2.7 eV. The band edges at opposite ends of the well therefore do not overlap in energy.

Coherence has a limit too. At the second zero the basal shear stress is 3.55 GPa. Take a basal dislocation whose Burgers vector lies in the plane of the tilt. Balancing the force from this stress on it against the line tension of the segments left at both interfaces gives a rough limit of 4.3 nm for a buried well. This figure uses an isotropic line tension and depends on the energy assigned to the dislocation core: without the core term it falls to about 2.5 nm. Elastic anisotropy raises the two values to about 5.5 and 3.3 nm. On a plane such as (10-12), where the Burgers vector lies 30° off the plane of the tilt, they become about 6.0 and 3.7 nm. The 3 nm well is therefore close to the limit, and the estimate cannot guarantee that it stays coherent. In a thicker well, slip could relieve the shear on which the cancellation rests.

For a coherent well with few carriers, the model supports choosing a plane near 40–45° to make the polarisation field small, provided that the piezoelectric and elastic constants and the spontaneous step are close to those used here. If they are uncertain, the sign of the remaining field is uncertain as well, and both signs should be tried in the well calculation. At 90° the polarisation step vanishes without such a condition on the constants.

The numerical output below lists the material constants and the main results.

Table of computed values

```
In fraction 0.2; well width 3.0 nm; permittivity 10.0
GaN, InN a: 3.189 3.545  c: 5.185 5.703 angstrom
GaN C11 C12 C13 C33 C44 (GPa): 390.0 145.0 106.0 398.0 105.0
GaN e31 e33 e15 Psp (uC/cm2): -37.00 67.00 -30.00 -3.40
InN C11 C12 C13 C33 C44 (GPa): 223.0 115.0 92.0 224.0 48.0
InN e31 e33 e15 Psp (uC/cm2): -45.00 81.00 -40.00 -4.20
layer C11 C12 C13 C33 C44 (GPa): 356.6 139.0 103.2 363.2 93.6
layer e31 e33 e15 Psp (uC/cm2): -38.60 69.80 -32.00 -2.92
Psp bowing (rough): 4.0 uC/cm2
layer a, c: 3.2602, 5.2886 angstrom
misfit eps1, eps3: -2.184, -1.959 %
spontaneous step dP0: 0.348 uC/cm2
F(0), F(1): 2.900, -3.426 uC/cm2
N(t)/D(0), coefficients of 1, t, t^2 (uC/cm2): 2.9004 -6.4915 0.2272
crossing tilt: 42.36 deg; other zero: 90 deg (tested)
at crossing: spont, e31, e33, e15 parts (uC/cm2): 0.257 0.673 -0.113 -0.817
at crossing: exx eyy ezz 2exz (%): -0.176 -2.184 -0.220 3.788
(0001): tilt 0.0 deg, step 2.900 uC/cm2, field -3.276 MV/cm
(11-24): tilt 39.1 deg, step 0.225 uC/cm2, field -0.254 MV/cm
(10-12): tilt 43.2 deg, step -0.054 uC/cm2, field 0.061 MV/cm
(11-22): tilt 58.4 deg, step -0.753 uC/cm2, field 0.851 MV/cm
(10-11): tilt 62.0 deg, step -0.826 uC/cm2, field 0.933 MV/cm
(20-21): tilt 75.1 deg, step -0.732 uC/cm2, field 0.827 MV/cm
layer e15 -40 uC/cm2: interior zeros (deg) 39.6
layer e15 -30 uC/cm2: interior zeros (deg) 43.2
layer e15 -20 uC/cm2: interior zeros (deg) 47.9
layer e15 -10 uC/cm2: interior zeros (deg) 54.5
layer e15 0 uC/cm2: interior zeros (deg) 64.8
layer e15 20 uC/cm2: interior zeros (deg) none
e15 for zero at 45 deg: -25.76 uC/cm2
e15 where F(1)=0: 8.57 uC/cm2
In fraction 0.1: crossing (deg) 43.4
In fraction 0.3: crossing (deg) 41.3
no Psp bowing: crossing (deg) 34.9
quadratic piezo, rough: 0.429 uC/cm2 on c-plane; crossing if same along c at all tilts (deg) 47.2
e31,e33,e15 each +-20%: crossing 38.0 to 47.8 deg
c-plane field with coupling: -3.227 MV/cm, change -1.5 %
c-plane drop over well: 0.983 eV; rough gap 2.7 eV
c-plane field / rough breakdown 3.3 MV/cm: 0.99
c-plane sheet charge: 1.810e+13 cm^-2
field slope at crossing: 0.0743 MV/cm per deg
field of 1e12 cm^-2 carriers: 0.181 MV/cm
misfit change over 100 K (rough expansion): 0.16 %
permittivity c/a 10.4/9.5 (rough): field spread 9.5 %
basal shear stress at crossing: 3.55 GPa
buried-well slip limit, rough: 4.3 nm
```
